\section*{Why a uniform rough dipole sheet causes no lateral potential fluctuations}

\section{Result}

A surface $S$ of bounded height and without edges divides a uniform dielectric of permittivity $\varepsilon$ into an upper and a lower part. It carries an ideal dipole layer, that is, one of zero thickness. The moment per unit true area is a constant $D$, directed along the local unit normal $\mathbf n$, which points to the upper side. Then
\begin{equation}
\varphi=+\frac{D}{2\varepsilon}\ \text{above } S,\qquad
\varphi=-\frac{D}{2\varepsilon}\ \text{below } S .
\label{eq:result}
\end{equation}
This holds at every point off the sheet, valleys and overhangs included. The reason is that the potential is proportional to the solid angle that the sheet fills, and an endless sheet fills $2\pi$ whatever its shape. Roughness moves the place where the step $V=D/\varepsilon$ occurs and leaves the potential on either side unchanged.

\section{The potential as a solid angle}

A point dipole $\mathbf p$ at $\mathbf r'$ has the potential $\mathbf p\cdot(\mathbf r-\mathbf r')/(4\pi\varepsilon|\mathbf r-\mathbf r'|^3)$. A surface element $dA'$ carries $\mathbf p=D\,\mathbf n\,dA'$, so
\begin{equation}
\varphi(\mathbf r)=\frac{1}{4\pi\varepsilon}\int_S D\,
\frac{\mathbf n\cdot(\mathbf r-\mathbf r')}{|\mathbf r-\mathbf r'|^3}\,dA'
=\frac{1}{4\pi\varepsilon}\int_S D\,d\Omega .
\label{eq:omega}
\end{equation}
If $\theta$ is the angle between $\mathbf n$ and $\mathbf r-\mathbf r'$, the geometrical factor is $\cos\theta\,dA'/|\mathbf r-\mathbf r'|^2$. This is the solid angle of the element seen from $\mathbf r$, positive when its upper face is seen. A tilted element has more true area, and hence more moment, than its projection on the mean plane. The solid angle already accounts for both the tilt and the extra area. For constant $D$,
\begin{equation}
\varphi=\frac{D\,\Omega}{4\pi\varepsilon}.
\label{eq:phiomega}
\end{equation}

To find $\Omega$, send rays from $\mathbf r$ in all directions. A crossing from above to below counts $+1$, and one from below to above counts $-1$. Successive crossings alternate in sign, so the net count depends only on the sides on which the ray starts and ends. A fold or hill that adds two crossings adds zero.

\section{The contribution of the edge}

An infinite sheet must be defined as a limit. Take the patch of a surface $z=h(x,y)$ inside a vertical cylinder of radius $R$ whose axis passes through $\mathbf r$. Let $h_R(\alpha)$ be the height of its rim at azimuth $\alpha$, and $z$ the height of $\mathbf r$.

Suppose that $\mathbf r$ lies above the surface. A ray has net count 1 if it leaves the cylinder below the rim, and 0 otherwise. With $\vartheta$ measured from the downward vertical, the rays that count satisfy
\begin{equation}
\cos\vartheta>c(\alpha),\qquad
c(\alpha)=\frac{z-h_R(\alpha)}{\sqrt{R^2+[z-h_R(\alpha)]^2}} .
\end{equation}
Integrating $d(\cos\vartheta)$ from $c$ to 1 gives $1-c$. If $\mathbf r$ lies below the surface, the rays leaving above the rim count $-1$, and the integral from $-1$ to $c$ gives $-(1+c)$. Together,
\begin{equation}
\Omega=\int_0^{2\pi}\left[\pm1-c(\alpha)\right]d\alpha ,\qquad
|\Omega\mp2\pi|\le\frac{2\pi}{R}\max_\alpha|z-h_R(\alpha)| ,
\label{eq:rim}
\end{equation}
with the upper sign above and the lower sign below. The roughness inside the rim has dropped out. As $R\to\infty$ at bounded height, $\Omega\to\pm2\pi$, and Eq.~(\ref{eq:phiomega}) becomes Eq.~(\ref{eq:result}).

If the surface has overhangs, the rim can have several heights at one azimuth. A ray that leaves the cylinder above or below the whole height range of the surface still ends on a known side, so its net count is as before. The remaining rays have a net count of 0 or $\pm1$ and fill a solid angle of at most $2\pi/R$ times the height range. This vanishes as $R\to\infty$, so the limit is the same.

As an example with roughness in both directions, take, in nm and with $q=2\pi/5\ \mathrm{nm^{-1}}$,
\begin{equation}
h=0.15\cos qx+0.12\cos(0.8qy+1)+0.10\cos(0.6qx+0.9qy+2).
\end{equation}
Numerical integration of Eq.~(\ref{eq:omega}) over the patch, for a point at $x=0.7$, $y=-0.4$, $z=1$ nm, gives $\Omega/2\pi=0.951$ for $R=20$ nm and $0.975$ for $R=40$ nm. The deficit halves when $R$ doubles. A point 0.15 nm above a valley floor, at $z=-0.22$ nm and so well below the highest crest at 0.37 nm, gives 1.009 and 1.006. These values exceed 1 because the rim is on average higher than the point, which makes the average of $c$ negative. A finite sheet therefore does have a varying potential, but the variation comes from its edge.

\section{Height and tilt contribute opposite ripples}

The cancellation can also be followed in components. Let $h=a\cos qx$, with period $L=2\pi/q$, and observe at a distance $s$ below the mean plane. Since $\mathbf n\,dA=(-h',0,1)\,dx\,dy$, each unit of projected area carries a vertical moment $D$ and a lateral moment $-Dh'$.

A sheet charge $\sigma\cos qx$ at height $z'$ has the potential $A\,e^{-q|z-z'|}\cos qx$. The jump of the normal displacement requires $2\varepsilon qA=\sigma$. At the observation plane this gives
\begin{equation}
G\,\sigma\cos qx,\qquad G=\frac{e^{-q(z'+s)}}{2\varepsilon q},\qquad
\partial_{z'}G=-qG .
\label{eq:G}
\end{equation}

\textit{Height.} The vertical moments have the charge density $-\partial_z[D\,\delta(z-h)]$. To first order in $h$ this is $-D\delta'(z)+Dh\,\delta''(z)$. The first term is the flat sheet. In the second, two integrations by parts move the derivatives onto $G$ and give a factor $q^2$:
\begin{equation}
\varphi_{\rm v}=Da\,q^2\,\frac{e^{-qs}}{2\varepsilon q}\cos qx
=\frac V2\,qa\,e^{-qs}\cos qx .
\label{eq:vert}
\end{equation}

\textit{Tilt.} The lateral moments have the charge density $-\partial_x(-Dh')\,\delta(z)=Dh''\delta(z)=-Dq^2a\cos qx\,\delta(z)$. Hence
\begin{equation}
\varphi_{\rm l}=-Dq^2a\,\frac{e^{-qs}}{2\varepsilon q}\cos qx
=-\frac V2\,qa\,e^{-qs}\cos qx=-\varphi_{\rm v}.
\end{equation}
A crest puts vertical moments farther from the observation plane, while the lateral moments of its flanks leave compensating bound charge, of density $Dh''$, at the crest. The first-order calculation shows the mechanism; the solid angle shows that the cancellation holds at finite $a$ as well.

For numbers, take $V=0.5$ V, relative permittivity 3.9, $a=0.3$ nm (rms height 0.21 nm), $L=5$ nm and $s=1$ nm. Then $q=1.257\ \mathrm{nm^{-1}}$, $qa=0.377$ and $e^{-qs}=0.285$. The rms value of Eq.~(\ref{eq:vert}) is
\begin{equation}
\frac{0.5\ \mathrm V}{2}\times0.377\times\frac{0.285}{\sqrt2}\approx19\ \mathrm{mV}.
\end{equation}
At the full amplitude I summed the dipole potentials numerically over one period, with all periodic images included. The vertical moments alone give 19.4 mV rms, and so do the lateral moments alone. Their sum is a uniform $-250$ mV, to within rounding. A point 0.05 nm above the bottom of a trough has $+250$ mV.

At fixed $a$ and $s$, the ripple of Eq.~(\ref{eq:vert}) varies as $qe^{-qs}$, which is largest at $q=1/s$, or $L=2\pi s\approx6.3$ nm. The chosen period is thus close to the one for which the cancellation matters most.

\section{Departures from the ideal sheet, one at a time}

\textbf{Fixed axis.} If the dipoles stay vertical while the surface tilts, the compensating lateral part is missing. With constant moment per projected area this is the 19.4 mV case above. With constant moment per true area the ripple is 19.7 mV.

\textbf{Modulated density.} On a flat sheet let the density be $D(1+\delta\cos qx)$. The charge density of the modulation is $-D\delta\cos qx\,\delta'(z)$, where $\delta'(z)$ is the derivative of the Dirac function. One integration by parts gives $D\delta\,\partial_{z'}G$, so Eq.~(\ref{eq:G}) yields
\begin{equation}
\varphi_\delta=-\frac V2\,\delta\,e^{-qs}\cos qx .
\label{eq:mod}
\end{equation}
For $\delta=0.1$ this is 5.0 mV rms.

\textbf{Constant moment per projected area, along the normal.} The density per true area is now $D/\sqrt{1+h'^2}\approx D(1-h'^2/2)$. The direction is right, but the density varies at second order in the slope. This variation has wave number $2q$, and Eq.~(\ref{eq:mod}) with $q\to2q$ and $\delta=q^2a^2/4$ gives 0.5 mV rms. Because the varying density sits on a corrugated surface, a term of third order in $a$ also appears at the fundamental wave number. It decays only as $e^{-qs}$ and contributes 0.6 mV here. The numerical sum gives 0.8 mV rms in total, far less than for the fixed axis.

\textbf{Finite thickness.} Let the charges lie on two surfaces a distance $d$ apart along the normal, with equal and opposite charges at the two ends of each normal. Suppose first that the charge density is uniform on the lower surface, with the value $-D/d$. To first order in $h$, the area element halfway between them is larger by the factor $1-(d/2)h''$, since parallel surfaces spread over a crest, where $h''<0$. The moment density on the mid-surface is therefore $D[1+(d/2)h'']$, a modulation $\delta=-aq^2d/2$. Equation~(\ref{eq:mod}) gives the leading amplitude
\begin{equation}
\frac V4\,aq^2d\,e^{-qs}.
\end{equation}
For $d=0.2$ nm, $qd=0.25$ is not very small, so this formula gives only the rough size. The formula gives 2.4 mV rms. Direct summation over both charge surfaces gives 2.0 mV rms with $s$ measured from the mean lower surface, and 2.3 mV with $s$ measured from the mid-surface. If the density is instead uniform on the mid-surface, this term is absent, and the same summation gives 0.09 mV.

\textbf{Discrete dipoles.} Replace the continuous layer by $N$ dipoles per unit area, placed independently on a flat sheet, each with moment $D/N$. Variances of independent contributions add:
\begin{align}
\langle\Delta\varphi^2\rangle
&=N\left(\frac{D}{4\pi\varepsilon N}\right)^2
\int_0^\infty\frac{s^2\,2\pi\rho\,d\rho}{(\rho^2+s^2)^3}\nonumber\\
&=\frac{V^2s^2}{16\pi^2N}\,\frac{2\pi}{4s^4}
=\frac{V^2}{32\pi Ns^2}.
\end{align}
The moment density is $D=\varepsilon V=0.108\ e/\mathrm{nm}$. With one elementary charge at each end, $N=0.108/0.2=0.54\ \mathrm{nm^{-2}}$, and
\begin{equation}
\Delta\varphi_{\rm rms}=\frac{0.5\ \mathrm V}{\sqrt{32\pi\times0.54}}\approx68\ \mathrm{mV}
\qquad(s=1\ \mathrm{nm}).
\end{equation}
The mean spacing, $N^{-1/2}=1.4$ nm, is comparable to $s$, so the random placement is not averaged out at the observation plane.

\textbf{Applied field at a rough permittivity step.} The ideal sheet has no field outside it, so it induces no polarization charge at a dielectric boundary elsewhere. An applied field does. Let the corrugated boundary separate SiO$_2$ (permittivity $\varepsilon_1$, field $F_1$) below from HfO$_2$ ($\varepsilon_2$, $F_2=\varepsilon_1F_1/\varepsilon_2$) above, with flat silicon ($\varepsilon_{\rm Si}$) at depth $s$. Let $T$ be the ripple amplitude at the silicon surface and $r=\varepsilon_{\rm Si}/\varepsilon_1$. The ripple is $T[\cosh q(z+s)+r\sinh q(z+s)]$ in the SiO$_2$, which satisfies both conditions at the silicon, and $Be^{-qz}$ in the HfO$_2$, which is taken as semi-infinite, with no gate. Write $C=\cosh qs$ and $S_h=\sinh qs$. To first order in $a$, continuity of potential and of normal displacement at the corrugated boundary require
\begin{align}
T(C+rS_h)-B&=(F_1-F_2)a,\\
\varepsilon_1T(S_h+rC)&=-\varepsilon_2B .
\end{align}
Eliminating $B$,
\begin{equation}
T=\frac{(F_1-F_2)\,a}{C+rS_h+(\varepsilon_1/\varepsilon_2)(S_h+rC)} .
\end{equation}
For $F_1=5$ MV/cm and assumed relative permittivities of 3.9 (SiO$_2$), 20 (HfO$_2$) and 11.7 (silicon), taken as model inputs, this is 10.5 mV rms. A numerical solution of the boundary conditions at full amplitude, with twelve harmonics, gives 10.7 mV. The silicon halves this value: with $\varepsilon_{\rm Si}$ replaced by $\varepsilon_1$ it is 20.7 mV. A metal gate 2 nm above the boundary changes the first-order value little (10.5 mV if flat, 10.9 mV if it follows the corrugation), while a conformal gate 1 nm above raises it to 12.1 mV.

\section{Weighing the contributions}

All rows use $s=1$ nm, measured in the two finite-thickness rows from the surface on which the density is uniform, and the corrugated cases share $a$ and $L$. The last row has the layered dielectric and no dipoles; the others have the uniform dielectric and $V=0.5$ V. The rows are separate cases, not terms to be added.

\begin{center}
\begin{tabular}{lr}
\hline
Case & rms ripple (mV)\\
\hline
Ideal rough sheet & 0\\
Uniform on mid-surface, $d=0.2$ nm & 0.09\\
Normal, constant per projected area & 0.8\\
Uniform on lower face, $d=0.2$ nm & 2.0\\
Flat, 10\,\% density modulation & 5.0\\
Vertical, constant per true area & 19.7\\
Independent discrete dipoles & 68\\
Applied field, 5 MV/cm & 10.7\\
\hline
\end{tabular}
\end{center}

The parameters are round values in the rough regime of an HfO$_2$/SiO$_2$ gate stack on silicon. A step of 0.5 V and an oxide field of 5 MV/cm are on the high side, and real roughness has a spectrum instead of one period. The mean field of 25 MV/cm between the dipole faces exceeds the rough breakdown field of an oxide film, near 10 MV/cm, but it extends over only 0.2 nm, where a film criterion does not apply. Between discrete charges the field is far from uniform, and a macroscopic permittivity is only a model at this scale. The assumption that matters most here is a smooth, constant $D$: independent placement moves the ripple from zero to 68 mV, against a thermal voltage of 26 mV at 300 K. That figure rests on the assumed unit charges and the absence of positional correlation: the same dipoles on a square lattice give only 5 mV. All values are bare potentials, without screening by channel carriers. This matters for the applied field: 5 MV/cm in the SiO$_2$ ends on a charge of $\varepsilon_1F_1\approx10^{13}\ e/\mathrm{cm^2}$ in the silicon, and mobile carriers there would reduce the ripple. The dipole rows also omit the dielectric contrast of a real stack. For a flat sheet with the same step $V$ at the boundary of the layered dielectric, 68 mV becomes 63 mV and 5.0 mV becomes 4.3 mV. The rows compare mechanisms and do not predict device values. Within this model, roughness of an ideal dipole sheet causes no ripple if the moment follows the normal at constant true density. Variations of that density do cause one, and its size depends on their strength and lateral scale: at most about 5 mV for the smooth variations considered here, and far more for independent random placement.
